# Bisection for the Largest Void-Free Aspect Ratio in Copper Superfilling: a program that tests the result

```python
# Result under test: in a two-zone model of copper superfilling, bisection on
# the aspect ratio gives the largest void-free value at each accelerator
# concentration; this value has an interior optimum, whose concentration varies
# as 1/width, and the midpoint time step converges at second order.
# Symbols: v0, v1 = growth rates at accelerator coverage 0 and 1; k_ads =
# adsorption constant; gap = open width left between the walls; amount =
# accelerator on the bottom (coverage times gap); aspect = depth/width.
# SI units inside; concentrations are those at the trench mouth.
import math
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

FARADAY = physical_constants["Faraday constant"][0]
MICROMOLAR = 1e-3            # mol/m3 in one umol/L
molar_volume = 7.1e-6        # m3/mol, copper (rough)
j_slow, j_fast = 10.0, 300.0  # A/m2, suppressed and accelerated surface
k_ads = 0.5                  # m3/(mol s)
width = 100e-9               # m
copper_conc = 600.0          # mol/m3
diff_copper = 5e-10          # m2/s
diff_accel = 4e-10           # m2/s
site_density = 1e-5          # mol/m2, full accelerator coverage
layer = 50e-6                # m, diffusion boundary layer
burial_length = 1e-6         # m, deposit thickness that buries accelerator
STEPS = 1000

v0 = j_slow * molar_volume / (2 * FARADAY)
v1 = j_fast * molar_volume / (2 * FARADAY)
dv = v1 - v0
supply_cu = molar_volume * diff_copper * copper_conc   # m2/s


def wall_advance(t, kappa, preload):
    uptake = t if kappa == 0 else -np.expm1(-kappa * t) / kappa
    return v1 * t - dv * (1 - preload) * uptake


@lru_cache(maxsize=None)
def wall_history(conc, w, steps, preload):
    """Step length, then wall coverage and gap at step starts and midpoints."""
    kappa = k_ads * conc
    t_close = brentq(lambda t: wall_advance(t, kappa, preload) - w / 2,
                     0.99 * w / (2 * v1), 1.01 * w / (2 * v0))
    dt = t_close / steps
    rows = []
    for shift in (0.0, 0.5):
        t = (np.arange(steps) + shift) * dt
        rows.append((1 - (1 - preload) * np.exp(-kappa * t)).tolist())
        rows.append((w - 2 * wall_advance(t, kappa, preload)).tolist())
    return dt, list(zip(*rows))


def supply_factor(v_bottom, v_wall, gap, depth_left, supply):
    """Copper concentration at the bottom relative to that at the mouth."""
    lam = math.sqrt(2 * v_wall / (gap * supply))
    x = lam * depth_left
    return 1 / (math.cosh(x) + v_bottom / (supply * lam) * math.sinh(x))


def fills(aspect, conc, w=width, steps=STEPS, preload=0.0, sweep=1.0,
          supply=None):
    """True if the bottom reaches the mouth before the walls meet."""
    dt, history = wall_history(conc, w, steps, preload)
    kappa, depth = k_ads * conc, aspect * w
    height, amount = 0.0, preload * w

    def rates(gap, wall_cov, amount_now, height_now):
        cov = min(1.0, amount_now / gap)
        v = v0 + dv * cov
        if supply is not None:
            v *= supply_factor(v, v0 + dv * wall_cov, gap,
                               max(depth - height_now, 0.0), supply)
        return v, 2 * sweep * v * wall_cov + kappa * gap * (1 - cov)

    for cov_a, gap_a, cov_m, gap_m in history:
        v, gain = rates(gap_a, cov_a, amount, height)
        v, gain = rates(gap_m, cov_m, amount + 0.5 * dt * gain,
                        height + 0.5 * dt * v)
        height += dt * v
        amount += dt * gain
        if height >= depth:
            return True
    return False


def max_aspect(conc, tol=1e-6, **options):
    low, high = 0.0, v1 / (2 * v0)
    while high - low > tol:
        mid = 0.5 * (low + high)
        if fills(mid, conc, **options):
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


def adaptive_run(conc, w=width, burial=math.inf):
    """Independent road: coverages as unknowns, adaptive steps, exact events.
    Returns aspect, saturation time, saturation height/w, closing time,
    wall coverage at closing."""
    kappa = k_ads * conc

    def before(t, q):
        s, wall, y, bottom = q
        us, ub = (v0 + dv * wall) / w, (v0 + dv * bottom) / w
        return [us, kappa * (1 - wall) - wall * us * w / burial, ub,
                kappa * (1 - bottom) - bottom * ub * w / burial
                + 2 * (ub * wall + us * bottom) / (1 - 2 * s)]

    def after(t, q):
        us = (v0 + dv * q[1]) / w
        return [us, kappa * (1 - q[1]) - q[1] * us * w / burial, v1 / w]

    def saturated(t, q):
        return q[3] - 1

    def closed(t, q):
        return q[0] - 0.5

    saturated.terminal = closed.terminal = True
    t_end = 1.1 * w / (2 * v0)
    options = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    one = solve_ivp(before, (0, t_end), [0, 0, 0, 0], events=saturated,
                    **options)
    t_sat, q_sat = one.t_events[0][0], one.y_events[0][0]
    two = solve_ivp(after, (t_sat, t_sat + t_end), q_sat[:3], events=closed,
                    **options)
    q_end = two.y_events[0][0]
    return q_end[2], t_sat, q_sat[2], two.t_events[0][0], q_end[1]


def best(function):
    """Maximum over log10 of the concentration in umol/L."""
    found = minimize_scalar(lambda x: -function(10**x * MICROMOLAR),
                            bounds=(-1, 3), method="bounded",
                            options={"xatol": 1e-4})
    return 10**found.x * MICROMOLAR, -found.fun


def cell_sweep(conc, cells_per_width=5000):
    """Bottom climbs wall cells one by one and takes over their accelerator."""
    kappa, dz = k_ads * conc, width / cells_per_width
    t, amount, climbed = 0.0, 0.0, 0
    while True:
        gap = width - 2 * wall_advance(t, kappa, 0.0)
        if gap <= 0:
            return climbed / cells_per_width
        cov = min(1.0, amount / gap)
        dt = dz / (v0 + dv * cov)
        amount += kappa * gap * (1 - cov) * dt
        amount += 2 * dz * (1 - math.exp(-kappa * t))
        t += dt
        climbed += 1


def preload_formula(cov):
    v_wall = v0 + dv * cov
    p = dv * cov / v_wall
    x = (2 * cov / (1 + p + (1 - p) * cov)) ** (1 / (1 + p))
    return (x / cov - 1) / 2 + v1 * x / (2 * v_wall)


print("Inputs (rough typical values)")
print(f"trench width = {width*1e9:.0f} nm")
print(f"current densities = {j_slow/10:.0f} and {j_fast/10:.0f} mA/cm2")
print(f"copper molar volume = {molar_volume*1e6:.1f} cm3/mol")
print(f"growth rates v0, v1 = {v0*1e9:.3f}, {v1*1e9:.2f} nm/s")
print(f"adsorption constant = {k_ads:.2f} m3/(mol s)")
print(f"upper bracket v1/(2 v0) = {v1/(2*v0):.1f}")

# Map of the largest void-free aspect ratio, checked by the adaptive road
print("Map: concentration (umol/L), bisection, adaptive run")
scan = []
for c in (0.1, 0.3, 1, 3, 10, 30, 100, 300, 1000):
    a_bis, a_ref = max_aspect(c * MICROMOLAR), adaptive_run(c * MICROMOLAR)[0]
    assert abs(a_bis - a_ref) < 2e-3 * a_ref
    scan.append(a_bis)
    print(f"  {c:7.1f}  {a_bis:.3f}  {a_ref:.3f}")
signs = np.sign(np.diff(scan))
assert signs[0] > 0 and signs[-1] < 0 and np.sum(signs[1:] != signs[:-1]) == 1

# Conformal limits at vanishing and very high concentration
a_dilute = max_aspect(1e-4 * MICROMOLAR)
a_rich = max_aspect(1e5 * MICROMOLAR)
assert abs(a_dilute - 0.5) < 0.01 and abs(a_rich - 0.5) < 0.01
print(f"aspect ratio at 1e-4 and 1e5 umol/L = {a_dilute:.3f}, {a_rich:.3f}")

# Optimum by both roads; a flat maximum magnifies errors in its position
c_opt, a_opt = best(max_aspect)
c_ref, a_ref = best(lambda c: adaptive_run(c)[0])
assert abs(c_opt / c_ref - 1) < 0.03 and abs(a_opt / a_ref - 1) < 1e-3
print(f"optimum by bisection = {c_opt/MICROMOLAR:.2f} umol/L, "
      f"aspect ratio {a_opt:.3f}")
print(f"optimum by adaptive run = {c_ref/MICROMOLAR:.2f} umol/L, "
      f"aspect ratio {a_ref:.3f}")
x_opt = math.log10(c_opt / MICROMOLAR)
edges = [10**brentq(lambda x: max_aspect(10**x * MICROMOLAR) - 0.9 * a_opt,
                    lo, hi, xtol=1e-3) for lo, hi in ((-1, x_opt), (x_opt, 3))]
print(f"approximate window for 90 % of best aspect ratio = {edges[0]:.1f} to "
      f"{edges[1]:.1f} umol/L")

# Fill history at the optimum
a_run, t_sat, y_sat, t_close, wall_end = adaptive_run(c_ref)
assert abs(wall_advance(t_close, k_ads * c_ref, 0.0) / (width/2) - 1) < 1e-6
assert t_sat < t_close
print(f"bottom saturates at {t_sat:.2f} s, height {y_sat*width*1e9:.1f} nm")
print(f"walls meet at {t_close:.2f} s, wall coverage {wall_end:.3f}")
print(f"largest void-free depth = {a_run*width*1e9:.1f} nm")

# Explicit transfer of accelerator, cell by cell
a_cells = cell_sweep(c_ref)
assert abs(a_cells / a_ref - 1) < 0.01
print(f"aspect ratio from cell-by-cell sweep = {a_cells:.3f}")
a_nosweep = max_aspect(c_ref, sweep=0.0)
assert 0.5 < a_nosweep < a_ref
print(f"aspect ratio without transfer from walls = {a_nosweep:.3f}")

# Preloaded accelerator without adsorption: closed form against time stepping
for cov in (0.02, 0.05, 0.2, 0.6):
    assert abs(max_aspect(0.0, preload=cov) / preload_formula(cov) - 1) < 2e-3
pre = minimize_scalar(lambda c: -preload_formula(c), bounds=(1e-3, 0.9),
                      method="bounded")
print(f"best preloaded coverage = {pre.x:.4f}, aspect ratio {-pre.fun:.3f}")

# Width scaling
c_half, a_half = best(lambda c: adaptive_run(c, w=width / 2)[0])
assert abs(c_half / c_ref - 2) < 0.02 and abs(a_half / a_ref - 1) < 1e-5
print(f"optimum for {width*5e8:.0f} nm trench = {c_half/MICROMOLAR:.2f} umol/L,"
      f" aspect ratio {a_half:.3f}")

# Time-step convergence: worst error over neighbouring step counts, because
# the error depends on where saturation falls inside a step
print("Convergence: steps, time step (s), worst aspect-ratio error")
levels, worst = (100, 200, 400, 800), []
for n in levels:
    worst.append(max(abs(max_aspect(c_ref, tol=1e-7, steps=n + j) - a_run)
                     for j in range(16)))
    print(f"  {n:4d}  {t_close/n:.4f}  {worst[-1]:.2e}")
order = math.log(worst[0] / worst[-1]) / math.log(levels[-1] / levels[0])
assert 1.6 < order < 2.4
print(f"observed order = {order:.2f}")

# Copper supply factor against a finite-difference diffusion profile
gap_t, left_t, vb_t, vw_t = 50e-9, 200e-9, 8e-9, 2e-9
supply_t = 2e-15
m = 400
h = left_t / m
lam2, beta = 2 * vw_t / (gap_t * supply_t), vb_t / supply_t
matrix = (np.diag(np.full(m, -2 - lam2 * h * h)) + np.diag(np.ones(m - 1), 1)
          + np.diag(np.ones(m - 1), -1))
matrix[-1, -2] = 2
matrix[-1, -1] -= 2 * h * beta
source = np.zeros(m)
source[0] = -1
profile = np.linalg.solve(matrix, source)
factor = supply_factor(vb_t, vw_t, gap_t, left_t, supply_t)
assert abs(profile[-1] / factor - 1) < 1e-3

# One switch from filled to void on a coarse grid, copper supply cut 100-fold
flags = [fills(a, c_ref, supply=supply_cu / 100)
         for a in np.linspace(0.1, 2 * a_ref, 16)]
assert flags[0] and not flags[-1] and flags == sorted(flags, reverse=True)

# Size of neglected effects
print("Neglected effects at the optimum")
print(f"copper concentration = {copper_conc:.0f} mol/m3, "
      f"boundary layer = {layer*1e6:.0f} um")
print(f"diffusivities copper, accelerator = {diff_copper:.1e}, "
      f"{diff_accel:.1e} m2/s")
print(f"accelerator site density = {site_density:.1e} mol/m2")
a_same = max_aspect(c_ref)
a_depleted = max_aspect(c_ref, supply=supply_cu)
assert 0 < a_same - a_depleted < 0.05 * a_same
print(f"aspect ratio loss by copper depletion, walls at mouth rate = "
      f"{100*(1-a_depleted/a_same):.3f} %")
depth_opt = a_ref * width
mean_rate = (depth_opt + width / 2) / (2 * t_close)   # pitch of two widths
print(f"mean copper drop across boundary layer, without corner deposit = "
      f"{100*mean_rate*layer/supply_cu:.1f} %")
uptake_speed = k_ads * site_density
trench_drop = uptake_speed * (depth_opt**2 / width + depth_opt) / diff_accel
print(f"accelerator drop inside trench at start = {100*trench_drop:.2f} %")
bulk_ratio = 1 + uptake_speed * layer * (1 + a_ref) / diff_accel
print(f"bulk/mouth accelerator ratio, upper estimate = {bulk_ratio:.2f}")
print(f"bulk concentration for optimum, upper estimate = "
      f"{bulk_ratio*c_ref/MICROMOLAR:.1f} umol/L")
a_buried = adaptive_run(c_ref, burial=burial_length)[0]
print(f"aspect ratio with burial length {burial_length*1e9:.0f} nm = "
      f"{a_buried:.3f}")
print("all tests passed")
```

Printed output:

```
Inputs (rough typical values)
trench width = 100 nm
current densities = 1 and 30 mA/cm2
copper molar volume = 7.1 cm3/mol
growth rates v0, v1 = 0.368, 11.04 nm/s
adsorption constant = 0.50 m3/(mol s)
upper bracket v1/(2 v0) = 15.0
Map: concentration (umol/L), bisection, adaptive run
      0.1  0.939  0.939
      0.3  1.331  1.331
      1.0  1.665  1.665
      3.0  1.674  1.674
     10.0  1.449  1.449
     30.0  1.178  1.178
    100.0  0.905  0.905
    300.0  0.711  0.711
   1000.0  0.573  0.573
aspect ratio at 1e-4 and 1e5 umol/L = 0.501, 0.500
optimum by bisection = 1.76 umol/L, aspect ratio 1.705
optimum by adaptive run = 1.76 umol/L, aspect ratio 1.705
approximate window for 90 % of best aspect ratio = 0.5 to 6.9 umol/L
bottom saturates at 65.53 s, height 103.2 nm
walls meet at 71.62 s, wall coverage 0.061
largest void-free depth = 170.5 nm
aspect ratio from cell-by-cell sweep = 1.704
aspect ratio without transfer from walls = 1.078
best preloaded coverage = 0.0427, aspect ratio 2.322
optimum for 50 nm trench = 3.53 umol/L, aspect ratio 1.705
Convergence: steps, time step (s), worst aspect-ratio error
   100  0.7162  1.10e-03
   200  0.3581  3.17e-04
   400  0.1791  7.96e-05
   800  0.0895  1.96e-05
observed order = 1.94
Neglected effects at the optimum
copper concentration = 600 mol/m3, boundary layer = 50 um
diffusivities copper, accelerator = 5.0e-10, 4.0e-10 m2/s
accelerator site density = 1.0e-05 mol/m2
aspect ratio loss by copper depletion, walls at mouth rate = 0.039 %
mean copper drop across boundary layer, without corner deposit = 3.6 %
accelerator drop inside trench at start = 0.58 %
bulk/mouth accelerator ratio, upper estimate = 2.69
bulk concentration for optimum, upper estimate = 4.7 umol/L
aspect ratio with burial length 1000 nm = 1.685
all tests passed
```
